**Forward flux sampling of a thermal macrospin at 8 and 20 kT**

The program estimates the reversal rate of a macrospin as an initial flux times a product of interface-crossing probabilities. Here `delta` is KV/kT, `h` the transverse field divided by the anisotropy field, `alpha` the damping and `omega_k` the inverse time unit; the barrier is `delta*(1-h)^2` in kT. It asserts that the factorization reproduces the rate of a random finite Markov chain, and that the Fokker-Planck generator converges and agrees with a one-dimensional flux integral at zero transverse field. It also asserts that the sampled rate agrees with direct simulation at 8 kT and with the generator at both barriers, within 3 to 3.5 standard errors, plus a 3% allowance in the generator comparisons. At 8 kT the output gives 4.90 ± 0.12 per µs from sampling, 4.71 ± 0.21 per µs from direct simulation and 4.84 per µs from the generator. At 20 kT sampling gives 37.4 ± 2.0 per s and the generator 40.4 per s. A smaller run with interfaces in mz has a much larger error, and an integrated orbit shows precession carrying a spin back into the mz basin at constant energy.

## Numerical check

```python
# Result under test: the reversal rate of a thermal macrospin equals
#   (flux of first crossings of an interface) * (product of crossing probabilities),
# as estimated by forward flux sampling (FFS), and agrees with direct simulation
# at a barrier of 8 kT and with the Fokker-Planck generator at 8 and 20 kT.
# Symbols: m = unit magnetization, energy/kT = -delta*(mz^2 + 2*h*mx),
#   delta = K V/kT, h = transverse field / anisotropy field, alpha = damping,
#   barrier/kT = delta*(1-h)^2, time unit = 1/omega_k,
#   omega_k = gamma*B_K/(1+alpha^2),
#   basins: energy within BASIN kT of a well bottom, with mz > 0 (A) or mz < 0 (B).
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import quad, solve_ivp
from scipy.special import ive
from scipy import constants as const

rng = np.random.Generator(np.random.SFC64(20))
h, alpha, dt = 0.1, 0.1, 0.25
REPLICAS = 16
BASIN = 1.0
spin_steps = 0


def advance(m, delta):
    """One time step for all spins; m has shape (3, number of spins)."""
    global spin_steps
    x, y, z = m
    spin_steps += x.size
    # rotation about z by the angle z*dt (the easy-axis field conserves mz)
    t = 0.5 * dt * z
    t = t * (1 + t * t / 3)
    sine = 2 * t / (1 + t * t)
    cosine = 1 - t * sine
    x, y = cosine * x - sine * y, sine * x + cosine * y
    wx, wy, wz = np.sqrt(alpha * dt / delta) * rng.standard_normal((3, x.size))

    def rotation_vector(x, y, z):
        return (wx - dt * (h + alpha * y * z),
                wy - (alpha * dt) * z * (h - x),
                wz + (alpha * dt * h) * y)

    a, b, c = rotation_vector(x, y, z)
    a, b, c = rotation_vector(x + 0.5 * (y * c - z * b),
                              y + 0.5 * (z * a - x * c),
                              z + 0.5 * (x * b - y * a))
    f = 0.5 + (a * a + b * b + c * c) / 24      # tan(angle/2)/angle
    a, b, c = a * f, b * f, c * f
    u, v, w = y * c - z * b, z * a - x * c, x * b - y * a
    g = 2 / (1 + a * a + b * b + c * c)
    return np.array([x + g * (u + v * c - w * b),
                     y + g * (v + w * a - u * c),
                     z + g * (w + u * b - v * a)])


def well_state(n):
    m = np.zeros((3, n))
    m[0], m[2] = h, np.sqrt(1 - h * h)
    return m


def well_energy(m, delta):
    """Energy above the well bottom in kT."""
    return delta * (1 + h * h - m[2]**2 - 2 * h * m[0])


def energy_interfaces(delta):
    """Progress function, basin A limit, interfaces, basin B limit."""
    barrier = delta * (1 - h)**2

    def progress(m):
        e = np.minimum(well_energy(m, delta), barrier)
        return np.where(m[2] > 0, e, 2 * barrier - e)

    count = 1 + int(np.ceil((barrier - 3) / 1.4))
    return progress, BASIN, np.linspace(3, barrier, count), 2 * barrier - BASIN


def mz_interfaces(delta):
    """The same four items with -mz as the progress function."""
    edge = np.sqrt(1 - 2.75 / delta)
    count = 1 + int(np.ceil((delta - 5) / 1.6))
    faces = -np.sqrt(np.maximum(0, 1 - np.linspace(5, delta, count) / delta))
    return (lambda m: -m[2]), -edge, faces, edge


def forward_flux(delta, interfaces, walkers=250, steps=1600, burn=400, trials=1200):
    """Replica rates, replica fluxes, interfaces, mean stage probabilities."""
    progress, start, faces, goal = interfaces(delta)
    m = well_state(REPLICAS * walkers)
    label = np.repeat(np.arange(REPLICAS), walkers)
    armed = np.ones(label.size, bool)
    states, labels = [], []
    for n in range(burn + steps):
        m = advance(m, delta)
        place = progress(m)
        arrived = place >= goal
        if arrived.any():               # equivalent wells: half-turn about x
            m[1:, arrived] *= -1
            place = progress(m)
        armed |= place <= start
        hit = armed & (place >= faces[0])
        if hit.any():
            armed[hit] = False
            if n >= burn:
                states.append(m[:, hit])
                labels.append(label[hit])
    states, labels = np.concatenate(states, axis=1), np.concatenate(labels)
    flux = np.bincount(labels, minlength=REPLICAS) / (walkers * steps * dt)
    rate, probabilities = flux.copy(), []
    for target in list(faces[1:]) + [goal]:
        pools = [np.flatnonzero(labels == r) for r in range(REPLICAS)]
        # a replica without any stored state keeps the rate zero
        pick = np.concatenate([rng.choice(pool, trials)
                               for pool in pools if pool.size])
        m, label = states[:, pick], labels[pick]
        states, labels = [], []
        while label.size:
            place = progress(m)
            win = place >= target
            if win.any():
                states.append(m[:, win])
                labels.append(label[win])
            live = ~(win | (place <= start))
            if not live.all():
                m, label = m[:, live], label[live]
            if label.size:
                m = advance(m, delta)
        states, labels = np.concatenate(states, axis=1), np.concatenate(labels)
        p = np.bincount(labels, minlength=REPLICAS) / trials
        rate *= p
        probabilities.append(p.mean())
    return rate, flux, faces, probabilities


def mean_and_error(rates):
    return rates.mean(), rates.std(ddof=1) / np.sqrt(rates.size)


def generator_rate(delta, h, alpha, lmax=40):
    """Half the slowest decay rate of the Fokker-Planck generator."""
    l = np.concatenate([np.full(2 * j + 1, j) for j in range(lmax + 1)])
    q = np.concatenate([np.arange(-j, j + 1) for j in range(lmax + 1)])
    n = l.size
    low = np.flatnonzero(l < lmax)
    L, Q = l[low], q[low]
    value = np.sqrt(((L + 1.0)**2 - Q**2) / ((2 * L + 1.0) * (2 * L + 3)))
    Z = sp.csr_matrix((value, ((L + 1)**2 + L + 1 + Q, low)), shape=(n, n))
    Z = Z + Z.T
    i = np.flatnonzero(q < l)
    value = np.sqrt(l[i] * (l[i] + 1.0) - q[i] * (q[i] + 1.0))
    up = sp.csr_matrix((value, (i + 1, i)), shape=(n, n))
    Lx, Ly = (up + up.T) * 0.5, (up - up.T) * (-0.5j)
    Lz = sp.diags(q.astype(float)).tocsr()
    X = (Ly @ Z - Z @ Ly) * (-1j)
    lap = sp.diags(-l * (l + 1.0)).tocsr()

    def gradient(M):
        # grad(m_i).grad = [laplacian, m_i]/2 + m_i, with exact integer factors
        e = M.tocoo()
        source = l[e.col]
        factor = np.where(l[e.row] > source, -source, source + 1)
        return sp.csr_matrix((e.data * factor, (e.row, e.col)), shape=(n, n))

    gen = (lap * (alpha / (2 * delta)) + (Lx * 1j + gradient(X) * alpha) * h
           + Z @ (Lz * 1j + gradient(Z) * alpha))
    # constants are annihilated, so removing l = 0 removes the zero eigenvalue
    reduced = sp.csc_matrix(gen.tocsr()[1:, 1:], dtype=complex)
    lu = splu(reduced)
    v = np.zeros(n - 1, complex)
    v[1] = 1
    for _ in range(12):
        w = lu.solve(v)
        w = w + lu.solve(v - reduced @ w)       # one step of refinement
        mu = np.vdot(v, w) / np.vdot(v, v)
        v = w / np.linalg.norm(w)
    return -(1 / mu).real / 2


# --- factorization on a non-reversible finite chain with hidden states and jumps
levels = np.repeat(np.arange(6), 3)
size = levels.size
chain = rng.random((size, size)) * np.exp(-1.2 * abs(levels[:, None] - levels))
chain /= chain.sum(axis=1, keepdims=True)
top = levels.max()
doubled = np.zeros((2 * size, 2 * size))     # second half: last basin was B
for history in (0, 1):
    for j in range(size):
        new = 0 if levels[j] == 0 else 1 if levels[j] == top else history
        doubled[history * size:(history + 1) * size, new * size + j] = chain[:, j]
stationary = np.linalg.matrix_power(doubled, 2**14)[0]
last_a = stationary[:size]
chain_direct = (last_a @ chain[:, levels == top]).sum() / last_a.sum()
entry = np.where(levels > 0, (last_a * (levels == 0)) @ chain, 0)
chain_ffs = entry.sum() / last_a.sum()
entry /= entry.sum()
for level in range(2, top + 1):
    inside = (levels > 0) & (levels < level)
    beyond = levels >= level
    visits = np.linalg.solve((np.eye(inside.sum())
                              - chain[np.ix_(inside, inside)]).T, entry[inside])
    reached = np.zeros(size)
    reached[beyond] = entry[beyond] + visits @ chain[np.ix_(inside, beyond)]
    chain_ffs *= reached.sum()
    entry = reached / reached.sum()
assert abs(chain_ffs / chain_direct - 1) < 1e-9

# --- generator against the one-dimensional flux integral at zero field
edge = 0.85
partition = quad(lambda z: np.exp(8 * z * z), -1, 1)[0]
resistance = quad(lambda z: np.exp(-8 * z * z) / (1 - z * z), -edge, edge)[0]
axial_integral = 2 * (alpha / 16) / (partition * resistance)
axial_generator = generator_rate(8.0, 0.0, alpha)
assert abs(axial_generator / axial_integral - 1) < 0.02   # basin-edge effect

# --- the two barriers: deterministic reference rates and their convergence
delta8, delta20 = 8 / (1 - h)**2, 20 / (1 - h)**2
ref8 = generator_rate(delta8, h, alpha)
ref20 = generator_rate(delta20, h, alpha, 64)
change8 = generator_rate(delta8, h, alpha, 32) / ref8 - 1
change20 = generator_rate(delta20, h, alpha, 56) / ref20 - 1
assert abs(change8) < 1e-3, change8
assert abs(change20) < 1e-3, (change20, ref20)

# --- precession alone carries a state from an mz interface back into the mz basin
_, mz_start, mz_faces, _ = mz_interfaces(delta20)
z0 = -mz_faces[0]
orbit = solve_ivp(lambda t, m: [-m[1] * m[2], -m[2] * (h - m[0]), h * m[1]],
                  (0, 12), [np.sqrt(1 - z0 * z0), 0, z0],
                  rtol=1e-10, atol=1e-12, max_step=0.05).y
orbit_energy = well_energy(orbit, delta20)
assert np.ptp(orbit_energy) < 1e-5
assert orbit[2].max() > -mz_start > z0

# --- forward flux sampling at 8 kT
spin_steps = 0
rates8, flux8, faces8, prob8 = forward_flux(delta8, energy_interfaces)
cost8 = spin_steps
ffs8, err8 = mean_and_error(rates8)

# --- direct simulation at 8 kT
walkers, steps, burn = 4000, 12000, 400
m = well_state(walkers)
for _ in range(burn):
    m = advance(m, delta8)
side = np.where(m[2] > 0, 1.0, -1.0)
switches = np.zeros(walkers)
mz2 = []
for n in range(steps):
    m = advance(m, delta8)
    across = np.flatnonzero(side * m[2] < 0)
    if across.size:
        flipped = across[well_energy(m[:, across], delta8) <= BASIN]
        side[flipped] *= -1
        switches[flipped] += 1
    if n % 40 == 0:
        mz2.append(np.mean(m[2]**2))
direct8 = switches.mean() / (steps * dt)
direct_err8 = switches.std(ddof=1) / np.sqrt(walkers) / (steps * dt)
assert np.max(abs((m**2).sum(axis=0) - 1)) < 1e-9


def boltzmann(z):
    arg = 2 * h * delta8 * np.sqrt(1 - z * z)
    return np.exp(delta8 * (z * z - 1) + arg) * ive(0, arg)


mz2_exact = (quad(lambda z: z * z * boltzmann(z), 0, 1)[0]
             / quad(boltzmann, 0, 1)[0])
assert abs(np.mean(mz2) - mz2_exact) < 2e-3
assert err8 / ffs8 < 0.08 and direct_err8 / direct8 < 0.08, (err8 / ffs8,)
joint = np.hypot(err8, direct_err8)
assert abs(ffs8 - direct8) < 3.5 * joint, (ffs8, direct8, joint)
# 3 percent allowance: finite time step and finite basins
assert abs(ffs8 - ref8) < 3 * err8 + 0.03 * ref8, (ffs8, err8, ref8)
assert abs(direct8 - ref8) < 3 * direct_err8 + 0.03 * ref8, (direct8, ref8)

# --- forward flux sampling at 20 kT, out of reach of direct simulation here
spin_steps = 0
rates20, flux20, faces20, prob20 = forward_flux(delta20, energy_interfaces)
cost20 = spin_steps
ffs20, err20 = mean_and_error(rates20)
assert err20 / ffs20 < 0.2, (ffs20, err20, ref20, prob20)
assert abs(ffs20 - ref20) < 3.5 * err20 + 0.03 * ref20, (ffs20, err20, ref20)
direct_cost8 = 1 / (ref8 * dt * (err8 / ffs8)**2)
direct_cost20 = 1 / (ref20 * dt * (err20 / ffs20)**2)
assert cost20 < 0.01 * direct_cost20

# --- smaller run at 20 kT with mz as progress function, for comparison
spin_steps = 0
mz_rates = forward_flux(delta20, mz_interfaces, steps=1200, trials=500)[0]
mz_cost = spin_steps
mz_ffs, mz_err = mean_and_error(mz_rates)

# --- worked example: rough values typical of a Co/Pt multilayer disc
Ms, K, thickness, T, exchange = 6.0e5, 2.0e5, 1.5e-9, 300.0, 1.0e-11
kT = const.k * T
gamma = const.physical_constants['electron gyromag. ratio'][0]
B_K = 2 * K / Ms
omega = gamma * B_K / (1 + alpha**2)
volume8, volume20 = delta8 * kT / K, delta20 * kT / K
diam8, diam20 = (np.sqrt(4 * v / (np.pi * thickness)) for v in (volume8, volume20))
wall8, wall20 = (4 * np.sqrt(exchange * K) * thickness * d / kT
                 for d in (diam8, diam20))
assert wall8 > 8 and wall20 > 20
saddle = np.array([[-alpha * h, 1 - h], [h, alpha * (1 - h)]])
growth = max(np.linalg.eigvals(saddle).real) * omega
crossover = const.hbar * growth / (2 * np.pi * const.k)
heated = generator_rate(delta8 * T / (T + 10), h, alpha) / ref8
half_damping = (generator_rate(delta8, h, alpha / 2) * (1 + alpha**2)
                / (1 + alpha**2 / 4) / ref8)
assert half_damping < 1 < heated
us = omega * 1e-6

print(f"Ms {Ms/1e3:.0f} kA/m, K {K/1e6:.2f} MJ/m3, T {T:.0f} K, damping {alpha}")
print(f"thickness {thickness*1e9:.1f} nm, exchange {exchange*1e12:.0f} pJ/m")
print(f"anisotropy field {B_K*1e3:.1f} mT, transverse field {h*B_K*1e3:.1f} mT")
print(f"omega_k {omega*1e-9:.2f} rad/ns, time step {dt/omega*1e12:.3f} ps")
print(f"8 kT disc: delta {delta8:.3f}, diameter {diam8*1e9:.2f} nm")
print(f"20 kT disc: delta {delta20:.3f}, diameter {diam20*1e9:.2f} nm")
print(f"finite chain rate per step: direct {chain_direct:.8f}, FFS {chain_ffs:.8f}")
print(f"zero field, delta 8, rate/omega_k: integral {axial_integral:.4e}, "
      f"generator {axial_generator:.4e}")
print(f"8 kT generator, relative change at cutoff 32 against 40: {change8:.1e}")
print(f"20 kT generator, relative change at cutoff 56 against 64: {change20:.1e}")
print(f"20 kT orbit at constant energy {orbit_energy[0]:.2f} kT: mz from {z0:.3f} "
      f"to {orbit[2].max():.3f}, mz basin edge {-mz_start:.3f}")
print(f"mean mz^2: simulated {np.mean(mz2):.5f}, Boltzmann {mz2_exact:.5f}")
print(f"basin limit {BASIN:.1f} kT, first interface {faces8[0]:.1f} kT")
print(f"8 kT initial flux {flux8.mean()*us:.1f} per us")
for e, p in zip(faces8[1:], prob8):
    print(f"  probability to reach energy {e:.2f} kT: {p:.4f}")
print(f"  probability to reach the opposite basin: {prob8[-1]:.4f}")
print(f"8 kT product of mean probabilities {np.prod(prob8):.4e}")
print(f"8 kT FFS rate {ffs8*us:.3f} +- {err8*us:.3f} per us")
print(f"8 kT direct rate {direct8*us:.3f} +- {direct_err8*us:.3f} per us")
print(f"8 kT direct reversals counted {switches.sum():.0f}")
print(f"8 kT FFS minus direct: {(ffs8-direct8)/joint:+.2f} joint standard errors")
print(f"8 kT generator rate {ref8*us:.3f} per us, dwell time {1e3/(ref8*us):.1f} ns")
print(f"8 kT prefactor rate*exp(8) {ref8*omega*np.exp(8)*1e-9:.2f} per ns")
print(f"8 kT spin steps: FFS {cost8:.2e}, direct at equal error {direct_cost8:.2e}")
print(f"20 kT stages {len(prob20)}, initial flux {flux20.mean()*us:.1f} per us")
print(f"20 kT smallest and largest stage probability "
      f"{min(prob20):.3f}, {max(prob20):.3f}")
print(f"20 kT FFS rate {ffs20*omega:.2f} +- {err20*omega:.2f} per s")
print(f"20 kT generator rate {ref20*omega:.2f} per s, "
      f"dwell time {1e3/(ref20*omega):.2f} ms")
print(f"20 kT spin steps: FFS {cost20:.2e}, direct at equal error {direct_cost20:.2e}")
print(f"20 kT FFS with mz interfaces {mz_ffs*omega:.2f} +- {mz_err*omega:.2f} per s, "
      f"spin steps {mz_cost:.2e}")
print(f"extended-film wall energy x disc section: {wall8:.1f} kT (8 kT), {wall20:.1f} kT (20 kT)")
print(f"1 mT easy-axis field shifts 8 kT barrier by up to "
      f"{Ms*volume8*1e-3/kT:.4f} kT")
print(f"10 K heating at fixed K multiplies 8 kT rate by {heated:.3f}")
print(f"halving the damping multiplies 8 kT rate by {half_damping:.3f}")
print(f"quantum noise measure hbar*omega_k/kT {const.hbar*omega/kT:.5f}")
print(f"tunnelling crossover temperature {crossover:.4f} K")
print("checks complete")
```

Printed output:

```
Ms 600 kA/m, K 0.20 MJ/m3, T 300 K, damping 0.1
thickness 1.5 nm, exchange 10 pJ/m
anisotropy field 666.7 mT, transverse field 66.7 mT
omega_k 116.23 rad/ns, time step 2.151 ps
8 kT disc: delta 9.877, diameter 13.18 nm
20 kT disc: delta 24.691, diameter 20.83 nm
finite chain rate per step: direct 0.03102198, FFS 0.03102198
zero field, delta 8, rate/omega_k: integral 4.5908e-05, generator 4.6014e-05
8 kT generator, relative change at cutoff 32 against 40: 4.5e-11
20 kT generator, relative change at cutoff 56 against 64: -4.2e-09
20 kT orbit at constant energy 3.02 kT: mz from 0.893 to 0.968, mz basin edge 0.943
mean mz^2: simulated 0.87965, Boltzmann 0.87931
basin limit 1.0 kT, first interface 3.0 kT
8 kT initial flux 1819.3 per us
  probability to reach energy 4.25 kT: 0.3524
  probability to reach energy 5.50 kT: 0.3411
  probability to reach energy 6.75 kT: 0.3185
  probability to reach energy 8.00 kT: 0.2890
  probability to reach the opposite basin: 0.2437
8 kT product of mean probabilities 2.6962e-03
8 kT FFS rate 4.899 +- 0.120 per us
8 kT direct rate 4.707 +- 0.214 per us
8 kT direct reversals counted 486
8 kT FFS minus direct: +0.78 joint standard errors
8 kT generator rate 4.843 per us, dwell time 206.5 ns
8 kT prefactor rate*exp(8) 14.44 per ns
8 kT spin steps: FFS 1.24e+07, direct at equal error 1.60e+08
20 kT stages 14, initial flux 2031.0 per us
20 kT smallest and largest stage probability 0.148, 0.349
20 kT FFS rate 37.40 +- 2.00 per s
20 kT generator rate 40.39 per s, dwell time 24.76 ms
20 kT spin steps: FFS 2.14e+07, direct at equal error 4.04e+12
20 kT FFS with mz interfaces 36.81 +- 14.35 per s, spin steps 1.02e+07
extended-film wall energy x disc section: 27.0 kT (8 kT), 42.7 kT (20 kT)
1 mT easy-axis field shifts 8 kT barrier by up to 0.0296 kT
10 K heating at fixed K multiplies 8 kT rate by 1.273
halving the damping multiplies 8 kT rate by 0.660
quantum noise measure hbar*omega_k/kT 0.00296
tunnelling crossover temperature 0.0486 K
checks complete
```
